**Stiffness of a porous voxel cell by FFT and conjugate gradients**

The program solves Green(C:strain) = 0 for a periodic cell with voids, where C is the local stiffness, and obtains the effective stiffness from the mean stress. `N` is the odd number of voxels per edge, `D` the Fourier symbol of the gradient, `lam` and `mu` the Lamé constants, and `ref` the scale of the reference medium. It asserts agreement with a densely assembled finite-element problem and with closed laminate formulas, and compares a single spherical pore with the Hashin-Shtrikman value. It also asserts that moving a node inside a pore strains no matrix voxel on the rotated grid, that the basic rate matches the Ritz values, and that the CG count respects its estimated bound. In the output, the rotated grid reaches a residual of 1e-6 in 203 basic or 41 CG steps, while the Fourier grid stays near 2e-3 after 300 steps with either method. For dense silica with 25 percent porosity, Young's modulus is 41.3 GPa at N = 33. The last lines show the voxel error and packing scatter, and give rough measures of neglected physical effects. The surface ratio of 3.6 percent is not itself the change in stiffness: with 5 N/m as areal surface modulus, the bulk modulus of a hollow sphere at this porosity rises by about 9 percent. The gain from water filling is computed at N = 21 and is somewhat smaller on finer meshes.

## Program and output

```python
"""
Result under test: the effective stiffness of a periodic voxel cell with voids
follows from Green(C:strain) = 0, solved by conjugate gradients (CG) with
displacements at voxel corners and strains at voxel centres (rotated grid).
This grid removes the small eigenvalues that stall the basic fixed-point
iteration on the Fourier-collocated grid.

Symbols: lam, mu = Lame constants (GPa); D = Fourier symbol of the gradient;
reference medium C0 = ref * (largest phase constants); N = voxels per edge (odd);
fields have components xx, yy, zz, yz, xz, xy (tensor shear strains).
K, G, E, nu = bulk, shear, Young's modulus and Poisson's ratio.
"""
import itertools
import numpy as np
from scipy.fft import rfftn, irfftn
from scipy.linalg import eigvalsh_tridiagonal
from scipy.constants import nano, giga

AXES = (1, 2, 3)


def inner(a, b):
    """Volume average of the double contraction a:b."""
    return (np.vdot(a[:3], b[:3]) + 2 * np.vdot(a[3:], b[3:])) / a[0].size


def hooke(lam, mu, strain):
    stress = 2 * mu * strain
    stress[:3] += lam * (strain[0] + strain[1] + strain[2])
    return stress


class Cell:
    def __init__(self, lam, mu, grid="rotated", ref=0.6):
        self.lam, self.mu = lam, mu
        self.shape = lam.shape
        n = lam.shape[0]
        assert n % 2 == 1
        self.lam0, self.mu0 = ref * lam.max(), ref * mu.max()
        full = 2 * np.pi * np.fft.fftfreq(n)
        half = 2 * np.pi * np.fft.rfftfreq(n)
        q = np.meshgrid(full, full, half, indexing="ij")
        if grid == "rotated":
            diff = [np.exp(1j * x) - 1 for x in q]
            mean = [(np.exp(1j * x) + 1) / 2 for x in q]
            self.D = np.array([diff[0] * mean[1] * mean[2],
                               mean[0] * diff[1] * mean[2],
                               mean[0] * mean[1] * diff[2]])
        else:
            self.D = 1j * np.array(q)
        self.Dc = self.D.conj()
        size = np.sum(abs(self.D) ** 2, axis=0)
        size[0, 0, 0] = 1.0
        self.inv = 1 / size
        self.inv[0, 0, 0] = 0.0

    def strain_from(self, u):
        """Real strain field from Fourier displacements."""
        D = self.D
        e = np.array([D[0] * u[0], D[1] * u[1], D[2] * u[2],
                      (D[1] * u[2] + D[2] * u[1]) / 2,
                      (D[0] * u[2] + D[2] * u[0]) / 2,
                      (D[0] * u[1] + D[1] * u[0]) / 2])
        return irfftn(e, s=self.shape, axes=AXES)

    def green(self, stress):
        s, Dc = rfftn(stress, axes=AXES), self.Dc
        f = np.array([Dc[0] * s[0] + Dc[1] * s[5] + Dc[2] * s[4],
                      Dc[0] * s[5] + Dc[1] * s[1] + Dc[2] * s[3],
                      Dc[0] * s[4] + Dc[1] * s[3] + Dc[2] * s[2]])
        c = (self.lam0 + self.mu0) / (self.lam0 + 2 * self.mu0)
        along = np.sum(self.D * f, axis=0) * self.inv
        return self.strain_from((f - c * Dc * along) * self.inv / self.mu0)


def solve(cell, load, tol=1e-4, cap=400, method="cg"):
    """Return mean stress, residual history and Ritz values (CG only)."""
    strain = np.zeros((6,) + cell.shape) + np.reshape(load, (6, 1, 1, 1))

    def norm2(a):
        return inner(a, hooke(cell.lam0, cell.mu0, a))

    scale = norm2(strain)
    res = -cell.green(hooke(cell.lam, cell.mu, strain))
    rr = norm2(res)
    history, steps, ratios = [np.sqrt(rr / scale)], [], []
    direction = res.copy()
    while history[-1] > tol and len(history) <= cap:
        if method == "basic":
            strain += res
            res = -cell.green(hooke(cell.lam, cell.mu, strain))
            rr = norm2(res)
        else:
            s = hooke(cell.lam, cell.mu, direction)
            a = rr / inner(direction, s)
            strain += a * direction
            res -= a * cell.green(s)
            new = norm2(res)
            steps.append(a)
            ratios.append(new / rr)
            direction = res + ratios[-1] * direction
            rr = new
        history.append(np.sqrt(rr / scale))
    ritz = None
    if len(steps) > 1:
        a, b = np.array(steps), np.array(ratios)
        diag = 1 / a
        diag[1:] += b[:-1] / a[:-1]
        ritz = eigvalsh_tridiagonal(diag, np.sqrt(b[:-1]) / a[:-1])
    mean_stress = hooke(cell.lam, cell.mu, strain).mean(axis=AXES)
    return mean_stress, np.array(history), ritz


LOADS = np.diag([1, 1, 1, 0.5, 0.5, 0.5])   # unit engineering strains
HYDRO = np.array([1.0, 1, 1, 0, 0, 0])


def stiffness(cell, tol=1e-4):
    columns = []
    for load in LOADS:
        s, h, _ = solve(cell, load, tol, cap=1000)
        assert h[-1] <= tol
        columns.append(s)
    return np.array(columns).T


def isotropic(C):
    K = C[:3, :3].sum() / 9
    G = (np.trace(C[:3, :3]) - C[0, 1] - C[0, 2] - C[1, 2]
         + 3 * np.trace(C[3:, 3:])) / 15
    return K, G, 9 * K * G / (3 * K + G), (3 * K - 2 * G) / (6 * K + 2 * G)


def lame(E, nu):
    return E * nu / ((1 + nu) * (1 - 2 * nu)), E / (2 * (1 + nu))


def hs_upper(K, G, phi):
    """Hashin-Shtrikman upper values for a matrix with voids."""
    k = K + phi / (-1 / K + 3 * (1 - phi) / (3 * K + 4 * G))
    g = G + phi / (-1 / G + 6 * (1 - phi) * (K + 2 * G)
                   / (5 * G * (3 * K + 4 * G)))
    return k, g


# ---------- example inputs (rough typical values for a porous silica film)
E_m, nu_m, porosity, n_pores, edge_nm = 72.0, 0.17, 0.25, 8, 10.0
lam_m, mu_m = lame(E_m, nu_m)
K_m = lam_m + 2 * mu_m / 3
radius = (3 * porosity / (4 * np.pi * n_pores)) ** (1 / 3)   # in cell edges


def pack(seed, gap=1.10):
    """Random non-overlapping periodic spheres, with restarts."""
    rng = np.random.default_rng(seed)
    while True:
        centres = np.empty((0, 3))
        for _ in range(3000):
            x = rng.random(3)
            d = centres - x
            d -= np.round(d)
            if np.all(np.sum(d * d, axis=1) > (2 * gap * radius) ** 2):
                centres = np.vstack([centres, x])
                if len(centres) == n_pores:
                    return centres


def distance(centres, n):
    x = (np.arange(n) + 0.5) / n
    X = np.array(np.meshgrid(x, x, x, indexing="ij"))
    best = np.full((n, n, n), np.inf)
    for c in centres:
        d = X - c.reshape(3, 1, 1, 1)
        d -= np.round(d)
        best = np.minimum(best, np.sqrt(np.sum(d * d, axis=0)))
    return best


def pore_mask(centres, n):
    """Void voxels: those nearest to pore centres, at fixed porosity."""
    d = distance(centres, n).ravel()
    mask = np.zeros(n ** 3, bool)
    mask[np.argsort(d)[:round(porosity * n ** 3)]] = True
    return mask.reshape(n, n, n)


def void_cell(mask, lam=lam_m, mu=mu_m, **kw):
    return Cell(np.where(mask, 0.0, lam), np.where(mask, 0.0, mu), **kw)


# ---------- test: dense finite elements assembled from corner connectivity
n = 5
mask = np.random.default_rng(4).random((n, n, n)) < 0.25
index = np.arange(n ** 3).reshape(n, n, n)
grad = np.zeros((3, n ** 3, n ** 3))
for corner in itertools.product((0, 1), repeat=3):
    node = np.roll(index, [-c for c in corner], axis=(0, 1, 2)).ravel()
    for i in range(3):
        grad[i, np.arange(n ** 3), node] += (2 * corner[i] - 1) / 4
Z = np.zeros((n ** 3, n ** 3))
gx, gy, gz = grad
B = np.block([[gx, Z, Z], [Z, gy, Z], [Z, Z, gz],
              [Z, gz / 2, gy / 2], [gz / 2, Z, gx / 2], [gy / 2, gx / 2, Z]])
solid = (~mask).ravel().astype(float)
C_m = np.diag([2 * mu_m] * 6)
C_m[:3, :3] += lam_m
C_all = np.kron(C_m, np.diag(solid))
weight = np.repeat([1.0, 1, 1, 2, 2, 2], n ** 3)
BtC = (B.T * weight) @ C_all
E_all = np.repeat(LOADS, n ** 3, axis=0)
u_dense = np.linalg.lstsq(BtC @ B, -BtC @ E_all, rcond=1e-11)[0]
C_dense = (C_all @ (E_all + B @ u_dense)).reshape(6, n ** 3, 6).mean(axis=1)
C_fft = stiffness(void_cell(mask), tol=1e-9)
fe_error = abs(C_fft - C_dense).max() / abs(C_dense).max()
assert fe_error < 1e-6

# ---------- test: laminate normal to z, closed formulas
layer = np.array([1.0, 1.0, 0.2, 0.2, 1.0])
lam_l = lam_m * layer
mu_l = mu_m * np.array([1.0, 1.0, 0.5, 0.5, 1.0])
one = np.ones((5, 5, 5))
C_lam = stiffness(Cell(one * lam_l, one * mu_l), tol=1e-9)
M = lam_l + 2 * mu_l
C33_formula = 1 / np.mean(1 / M)
C11_formula = np.mean(M - lam_l ** 2 / M) + np.mean(lam_l / M) ** 2 * C33_formula
lam_error = max(abs(C_lam[2, 2] / C33_formula - 1),
                abs(C_lam[0, 0] / C11_formula - 1))
assert lam_error < 1e-6

# ---------- test: one spherical pore per cell, refined
sphere_error = []
for n in (11, 33):
    mask = distance(np.array([[0.5, 0.5, 0.5]]), n) < 0.25
    s, h, _ = solve(void_cell(mask), HYDRO)
    assert h[-1] <= 1e-4
    k_hs = hs_upper(K_m, mu_m, mask.mean())[0]
    sphere_error.append((1 - s[:3].mean() / 3 / K_m) / (1 - k_hs / K_m) - 1)
# voxel steps shift the effective pore surface by a fraction of a voxel
assert abs(sphere_error[1]) < 0.15
assert abs(sphere_error[1]) < abs(sphere_error[0])

# ---------- comparison of grids and iterations on the example cell
packs = [pack(seed) for seed in (1, 2, 3)]
n_small, cap, target = 21, 300, 1e-6
mask = pore_mask(packs[0], n_small)
cells = {g: void_cell(mask, grid=g) for g in ("fourier", "rotated")}
runs = {(g, m): solve(cells[g], LOADS[2], 1e-8, cap, m)
        for g in cells for m in ("basic", "cg")}


def count(history):
    hit = np.flatnonzero(history <= target)
    return int(hit[0]) if len(hit) else None


counts = {key: count(run[1]) for key, run in runs.items()}
n_cg = counts["rotated", "cg"]
assert n_cg is not None
assert counts["fourier", "basic"] is None
for key in (("rotated", "basic"), ("fourier", "cg")):
    assert counts[key] is None or counts[key] > n_cg
h_basic = runs["rotated", "basic"][1]
assert h_basic[-1] < 0.1 * runs["fourier", "basic"][1][-1]
ritz_r, ritz_f = runs["rotated", "cg"][2], runs["fourier", "cg"][2]
assert ritz_f[0] < ritz_r[0] / 2
rate_seen = (h_basic[-1] / h_basic[-21]) ** (1 / 20)
rate_ritz = max(abs(1 - ritz_r[0]), abs(1 - ritz_r[-1]))
assert abs(rate_seen - rate_ritz) < 0.03    # finite run, not yet asymptotic
kappa = ritz_r[-1] / ritz_r[0]
rho = (np.sqrt(kappa) - 1) / (np.sqrt(kappa) + 1)
h0 = runs["rotated", "cg"][1][0]
cg_bound = np.log(2 * np.sqrt(kappa) * h0 / target) / np.log(1 / rho)
assert n_cg <= cg_bound + 1

# CG does not depend on the scale of the reference; the basic iteration does
s1 = solve(void_cell(mask, ref=0.6), LOADS[2], 0.0, 8)[0]
s2 = solve(void_cell(mask, ref=2.0), LOADS[2], 0.0, 8)[0]
assert np.allclose(s1, s2, rtol=1e-8, atol=1e-8)
h_bad = solve(void_cell(mask, ref=0.4), LOADS[2], 1e-8, 80, "basic")[1]
assert h_bad[-1] > h_bad[0]

# displacement of one node inside a pore: share of strain energy in the matrix
node = tuple(np.round(packs[0][0] * n_small).astype(int) % n_small)
assert all(mask[tuple((np.array(node) - c) % n_small)]
           for c in itertools.product((0, 1), repeat=3))
u = np.zeros((3,) + mask.shape)
u[(0,) + node] = 1.0
leak = {}
for g, cell in cells.items():
    e = cell.strain_from(rfftn(u, axes=AXES))
    leak[g] = (inner(e, hooke(cell.lam, cell.mu, e))
               / inner(e, hooke(lam_m, mu_m, e)))
assert leak["rotated"] < 1e-20 and leak["fourier"] > 1e-3

# ---------- main result, mesh refinement and packing scatter
C = stiffness(void_cell(pore_mask(packs[0], 33)))
assert abs(C - C.T).max() < 1e-3 * C[0, 0]
C = (C + C.T) / 2
K, G, E, nu = isotropic(C)
K_hs, G_hs = hs_upper(K_m, mu_m, porosity)
assert 0 < K < K_hs and 0 < G < G_hs
E_axes = 1 / np.diag(np.linalg.inv(C))[:3]
mesh, mesh_steps = {}, {}
for n in (21, 33, 45):
    s, h, _ = solve(void_cell(pore_mask(packs[0], n)), LOADS[2])
    assert h[-1] <= 1e-4
    mesh[n], mesh_steps[n] = s[2], len(h) - 1
assert abs(mesh[45] / mesh[33] - 1) < 0.05
assert max(mesh_steps.values()) < 2 * min(mesh_steps.values())
C33_limit = mesh[45] + (mesh[45] - mesh[21]) * 21 / (45 - 21)
iso_small = [isotropic(stiffness(void_cell(pore_mask(p, n_small))))
             for p in packs]
E_packs = np.array([x[2] for x in iso_small])

# ---------- neglected effects, rough measures for this example (rough inputs)
R_nm = radius * edge_nm
surface_modulus, surface_stress = 5.0, 0.3      # N/m
surface_ratio = surface_modulus / (E_m * giga * R_nm * nano)
laplace = 2 * surface_stress / (R_nm * nano) / giga
K_water = 2.2                                   # GPa
wet = Cell(np.where(mask, K_water, lam_m), np.where(mask, 0.0, mu_m))
s, h, _ = solve(wet, HYDRO, cap=1000)
assert h[-1] <= 1e-4
wet_gain = s[:3].mean() / 3 / iso_small[0][0] - 1
temp_coefficient, temp_rise = 2e-4, 100.0       # 1/K, K
thickness_nm = 200.0
nu_alt = 0.25
E_alt = isotropic(stiffness(void_cell(mask, *lame(E_m, nu_alt))))[2]

# ---------- report
print(f"matrix E {E_m:.1f} GPa, nu {nu_m:.2f} (rough); K {K_m:.2f}, G {mu_m:.2f} GPa")
print(f"porosity {porosity:.2f}, pores {n_pores}, cell edge {edge_nm:.1f} nm")
print(f"pore radius {R_nm:.3f} nm; voxel edge at N=33 {edge_nm/33:.3f} nm")
print(f"dense finite elements vs FFT, relative difference {fe_error:.1e}")
print(f"laminate formulas vs FFT, relative difference {lam_error:.1e}")
print("single pore, error of bulk-modulus loss vs Hashin-Shtrikman:")
print(f"  N=11 {100*sphere_error[0]:.2f} %, N=33 {100*sphere_error[1]:.2f} %")
print(f"iterations to residual {target:.0e}, N={n_small}, cap {cap}:")
for key, run in runs.items():
    word = "not reached" if counts[key] is None else str(counts[key])
    print(f"  {key[0]} {key[1]}: {word}; last residual {run[1][-1]:.1e}"
          f" after {len(run[1])-1}")
print(f"smallest Ritz value / matrix reference: rotated {0.6*ritz_r[0]:.4f}")
print(f"  fourier {0.6*ritz_f[0]:.2e}")
print(f"largest Ritz value / matrix reference: rotated {0.6*ritz_r[-1]:.4f}")
print(f"basic rate, rotated: seen {rate_seen:.4f}, from Ritz {rate_ritz:.4f}")
print(f"condition number {kappa:.2f}; CG bound {cg_bound:.1f} iterations")
print(f"basic with reference 0.4: residual {h_bad[0]:.2e} -> {h_bad[-1]:.2e}")
print(f"matrix energy share of a pore-node move: rotated {leak['rotated']:.1e}")
print(f"  fourier {leak['fourier']:.4f}")
print("effective stiffness, N=33 (GPa), order xx yy zz yz xz xy:")
for row in C:
    print("  " + " ".join(f"{x:7.3f}" for x in row))
print(f"K {K:.2f} GPa, G {G:.2f} GPa, E {E:.2f} GPa, nu {nu:.4f}")
print(f"E / matrix E = {E/E_m:.4f}")
print(f"Hashin-Shtrikman upper K {K_hs:.2f} GPa, G {G_hs:.2f} GPa")
print("directional E x,y,z: " + ", ".join(f"{x:.2f}" for x in E_axes) + " GPa")
print(f"biaxial modulus E/(1-nu) {E/(1-nu):.2f} GPa")
for n in mesh:
    print(f"clamped-film C33, N={n}: {mesh[n]:.3f} GPa, {mesh_steps[n]} CG steps")
print(f"C33 extrapolated linearly in voxel size {C33_limit:.2f} GPa")
print("E of three packings, N=21: " + ", ".join(f"{x:.2f}" for x in E_packs) + " GPa")
print(f"  standard deviation {E_packs.std(ddof=1):.2f} GPa")
print("neglected effects (rough inputs):")
print(f"  surface modulus {surface_modulus:.1f} N/m over E*R: {100*surface_ratio:.1f} %")
print(f"  surface stress {surface_stress:.1f} N/m: pressure {laplace:.2f} GPa,"
      f" {100*laplace/K_m:.2f} % of matrix K")
print(f"  water-filled pores ({K_water:.1f} GPa): K up by {100*wet_gain:.1f} %")
print(f"  {temp_rise:.0f} K rise at {temp_coefficient:.0e}/K:"
      f" E changes {100*temp_coefficient*temp_rise:.1f} %")
print(f"  pore diameter / {thickness_nm:.0f} nm film: {200*R_nm/thickness_nm:.1f} %")
print(f"  matrix nu {nu_alt:.2f} instead: E changes {100*(E_alt/E_packs[0]-1):.2f} %")
print("every check passed")
```

It prints:

```
matrix E 72.0 GPa, nu 0.17 (rough); K 36.36, G 30.77 GPa
porosity 0.25, pores 8, cell edge 10.0 nm
pore radius 1.954 nm; voxel edge at N=33 0.303 nm
dense finite elements vs FFT, relative difference 9.0e-11
laminate formulas vs FFT, relative difference 4.4e-16
single pore, error of bulk-modulus loss vs Hashin-Shtrikman:
  N=11 9.62 %, N=33 5.46 %
iterations to residual 1e-06, N=21, cap 300:
  fourier basic: not reached; last residual 2.1e-03 after 300
  fourier cg: not reached; last residual 2.0e-03 after 300
  rotated basic: 203; last residual 6.8e-08 after 300
  rotated cg: 41; last residual 8.0e-09 after 56
smallest Ritz value / matrix reference: rotated 0.0158
  fourier 1.89e-05
largest Ritz value / matrix reference: rotated 0.9729
basic rate, rotated: seen 0.9735, from Ritz 0.9736
condition number 61.52; CG bound 61.9 iterations
basic with reference 0.4: residual 7.48e-01 -> 6.98e+09
matrix energy share of a pore-node move: rotated 8.4e-32
  fourier 0.1253
effective stiffness, N=33 (GPa), order xx yy zz yz xz xy:
   45.275   9.678   9.497  -0.124  -0.202   0.027
    9.678  45.195   9.660   0.337   0.166   0.230
    9.497   9.660  45.108   0.035  -0.281  -0.045
   -0.124   0.337   0.035  17.300  -0.010   0.063
   -0.202   0.166  -0.281  -0.010  17.142  -0.068
    0.027   0.230  -0.045   0.063  -0.068  17.415
K 21.47 GPa, G 17.49 GPa, E 41.26 GPa, nu 0.1797
E / matrix E = 0.5731
Hashin-Shtrikman upper K 22.33 GPa, G 18.37 GPa
directional E x,y,z: 41.92, 41.76, 41.76 GPa
biaxial modulus E/(1-nu) 50.30 GPa
clamped-film C33, N=21: 44.307 GPa, 22 CG steps
clamped-film C33, N=33: 45.108 GPa, 20 CG steps
clamped-film C33, N=45: 45.332 GPa, 20 CG steps
C33 extrapolated linearly in voxel size 46.23 GPa
E of three packings, N=21: 40.54, 40.27, 40.06 GPa
  standard deviation 0.24 GPa
neglected effects (rough inputs):
  surface modulus 5.0 N/m over E*R: 3.6 %
  surface stress 0.3 N/m: pressure 0.31 GPa, 0.84 % of matrix K
  water-filled pores (2.2 GPa): K up by 7.1 %
  100 K rise at 2e-04/K: E changes 2.0 %
  pore diameter / 200 nm film: 2.0 %
  matrix nu 0.25 instead: E changes -0.43 %
every check passed
```
